# The ionic–covalent crossing distance of methyllithium and its bond length: a numerical check

```python
"""Ionic-covalent crossing of the isolated CH3Li molecule.

Result under test: R_c = k/(I-A), about 2.7 angstrom, exceeds the bond length.
I: ionisation energy of Li; A: electron affinity of CH3;
k = e^2/(4 pi eps0); R: Li-C distance. Energies in eV, lengths in angstrom.
The covalent curve is flat; the ionic curve is I-A-k/R.
Electronic-structure calculations supply independent values and corrections.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag
from pyscf import gto, scf, mp, cc, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10
DEBYE_PER_E_ANGSTROM = const.e * 1e-10 * const.c / 1e-21
BASIS = {"C": "aug-cc-pvdz", "H": "cc-pvdz", "Li": "def2-tzvp"}


def methyl(ch_length, angle):
    """Carbon at origin; angle is measured from the positive z axis."""
    theta = np.radians(angle)
    atoms = [("C", (0.0, 0.0, 0.0))]
    for phi in 2 * np.pi * np.arange(3) / 3:
        atoms.append(("H", (ch_length * np.sin(theta) * np.cos(phi),
                            ch_length * np.sin(theta) * np.sin(phi),
                            ch_length * np.cos(theta))))
    return atoms


def methyllithium(ch_length, angle, distance):
    return methyl(ch_length, angle) + [("Li", (0.0, 0.0, distance))]


def make_scf(atoms, charge=0, spin=0):
    elements = {atom[0] for atom in atoms}
    molecule = gto.M(atom=atoms, basis={x: BASIS[x] for x in elements},
                     charge=charge, spin=spin, unit="Angstrom", verbose=0)
    field = scf.UHF(molecule) if spin else scf.RHF(molecule)
    field.conv_tol = 1e-10
    return field


def run_scf(atoms, charge=0, spin=0):
    field = make_scf(atoms, charge, spin)
    field.kernel()
    assert field.converged
    return field


def mp2_energy(atoms, charge=0, spin=0, frozen=1):
    solver = mp.MP2(run_scf(atoms, charge, spin), frozen=frozen)
    solver.kernel()
    return solver.e_tot


def cc_energy(field, frozen=None, triples=True):
    solver = cc.CCSD(field, frozen=frozen)
    solver.kernel()
    assert solver.converged
    return solver.e_tot + (solver.ccsd_t() if triples else 0.0)


def newton_minimum(energy, start, steps):
    """One Newton step with a finite-difference gradient and Hessian."""
    start, steps = np.array(start), np.array(steps)
    shifts = np.diag(steps)
    centre = energy(start)
    plus = np.array([energy(start + d) for d in shifts])
    minus = np.array([energy(start - d) for d in shifts])
    hessian = np.diag(plus + minus - 2 * centre)
    for i in range(len(start)):
        for j in range(i):
            mixed = energy(start + shifts[i] + shifts[j])
            hessian[i, j] = mixed - plus[i] - plus[j] + centre
            hessian[j, i] = hessian[i, j]
    assert np.all(np.linalg.eigvalsh(hessian) > 0)
    return start - steps * np.linalg.solve(hessian, (plus - minus) / 2)


# Rough inputs for the hand estimate.
ion_rough, affinity_rough = 5.4, 0.08
offset = ion_rough - affinity_rough
crossing = COULOMB / offset
shift_affinity = COULOMB / (offset - 0.1) - crossing

# Independent atomic and methyl energies.
lithium = run_scf([("Li", (0, 0, 0))], spin=1)
lithium_ion = run_scf([("Li", (0, 0, 0))], charge=1)
ion_calc = HARTREE * (cc_energy(lithium_ion, triples=False)
                      - cc_energy(lithium, triples=False))
radical_r = newton_minimum(
    lambda x: mp2_energy(methyl(x[0], 90.0), spin=1), [1.09], [0.02])[0]
anion_shape = newton_minimum(
    lambda x: mp2_energy(methyl(*x), charge=-1), [1.11, 110.0], [0.02, 4.0])
radical = run_scf(methyl(radical_r, 90.0), spin=1)
anion = run_scf(methyl(*anion_shape), charge=-1)
radical_energy = cc_energy(radical, frozen=1)
affinity_calc = HARTREE * (radical_energy - cc_energy(anion, frozen=1))
crossing_calc = COULOMB / (ion_calc - affinity_calc)
assert abs(ion_calc - ion_rough) < 0.15
assert abs(affinity_calc - affinity_rough) < 0.3
assert abs(crossing_calc - crossing) < 0.2

# Equilibrium geometry and a direct check on both sides of the minimum.
shape = newton_minimum(
    lambda x: mp2_energy(methyllithium(*x), frozen=2),
    [1.10, 112.0, 1.99], [0.02, 3.0, 0.05])
ch_length, angle, bond = shape
bond_scan = [mp2_energy(methyllithium(ch_length, angle, bond + d), frozen=2)
             for d in (-0.05, 0.0, 0.05)]
assert bond_scan[1] < min(bond_scan[0], bond_scan[2])
assert bond < crossing - 0.3

# With a frozen core, the Li valence electron has no correlation energy.
neutral_limit = radical_energy + lithium.e_tot
at_bond = run_scf(methyllithium(*shape))
at_crossing = run_scf(methyllithium(ch_length, angle, crossing))
energy_bond = HARTREE * (cc_energy(at_bond, frozen=2) - neutral_limit)
energy_crossing = HARTREE * (cc_energy(at_crossing, frozen=2) - neutral_limit)
coupling = -energy_crossing
model_bond = offset - COULOMB / bond
assert coupling > 0.3
assert abs(model_bond - energy_bond) < 1.0


def two_state(distance):
    matrix = [[0.0, coupling], [coupling, offset - COULOMB / distance]]
    return np.linalg.eigh(matrix)


# Locate the smallest gap by diagonalisation.
distances = np.linspace(1.5, 5.0, 7001)
gaps = [np.diff(two_state(r)[0])[0] for r in distances]
gap_distance = distances[np.argmin(gaps)]
assert abs(gap_distance - crossing) < 0.001
ionic_weight = two_state(bond)[1][1, 0] ** 2

dipole = at_bond.dip_moment(unit="AU", verbose=0)[2] * BOHR
dipole_fraction = dipole / bond
assert 0.4 < dipole_fraction < 1.0


def frozen_ions(distance):
    """Interaction energy of an antisymmetrised product of free ions."""
    field = make_scf(methyllithium(*anion_shape, distance))
    occupied = block_diag(anion.mo_coeff[:, anion.mo_occ > 0],
                          lithium_ion.mo_coeff[:, lithium_ion.mo_occ > 0])
    overlap = occupied.T @ field.get_ovlp() @ occupied
    density = 2 * occupied @ np.linalg.solve(overlap, occupied.T)
    total = field.energy_tot(dm=density)
    interaction = HARTREE * (total - anion.e_tot - lithium_ion.e_tot)
    return interaction, field, density, total


tail_errors = []
for distance in (40.0, 80.0):
    interaction = frozen_ions(distance)[0]
    tail_errors.append(abs(interaction * distance / COULOMB + 1))
assert tail_errors[0] < 0.05 and tail_errors[1] < tail_errors[0]

frozen_energy, field, density, frozen_total = frozen_ions(crossing)
field.kernel(dm0=density)
assert field.converged
relaxation = HARTREE * (field.e_tot - frozen_total)
point_error = frozen_energy + COULOMB / crossing
frozen_shift = -point_error * crossing ** 2 / COULOMB
assert abs(point_error) < 0.5 * offset
assert relaxation < 0

print("HAND ESTIMATE")
print(f"Li ionisation energy, rough input: {ion_rough:.1f} eV")
print(f"CH3 electron affinity, rough input: {affinity_rough:.2f} eV")
print(f"Coulomb constant k: {COULOMB:.3f} eV angstrom")
print(f"Ion-pair offset I-A: {offset:.2f} eV")
print(f"Crossing distance: {crossing:.2f} angstrom")
print(f"Crossing shift for A + 0.1 eV: {shift_affinity:.3f} angstrom")
print("COMPUTED INPUTS AND BOND")
print(f"Li ionisation energy, CCSD: {ion_calc:.3f} eV")
print(f"CH3 electron affinity, CCSD(T): {affinity_calc:.3f} eV")
print(f"Crossing from computed inputs: {crossing_calc:.2f} angstrom")
print(f"CH3 radical C-H length, MP2: {radical_r:.3f} angstrom")
print(f"CH3 anion C-H length, MP2: {anion_shape[0]:.3f} angstrom")
print(f"CH3 anion H-C-axis angle, MP2: {anion_shape[1]:.1f} degrees")
print(f"CH3Li C-H length, MP2: {ch_length:.3f} angstrom")
print(f"CH3Li H-C-Li angle, MP2: {angle:.1f} degrees")
print(f"Li-C bond length, MP2: {bond:.2f} angstrom")
print(f"Crossing minus bond length: {crossing - bond:.2f} angstrom")
print(f"Crossing / bond length: {crossing / bond:.2f}")
print("ENERGIES RELATIVE TO NEUTRAL Li + CH3")
print(f"Point-charge attraction at bond: {-COULOMB / bond:.2f} eV")
print(f"Ionic model at bond: {model_bond:.2f} eV")
print(f"CCSD(T) at bond: {energy_bond:.2f} eV")
print(f"CCSD(T) at crossing: {energy_crossing:.2f} eV")
print("MIXING AND CHARGE SEPARATION")
print(f"Effective coupling V: {coupling:.2f} eV")
print(f"Smallest two-state gap: {min(gaps):.2f} eV")
print(f"Distance of smallest gap: {gap_distance:.2f} angstrom")
print(f"Two-state ionic weight at bond: {ionic_weight:.2f}")
print(f"Dipole at bond, HF: {dipole * DEBYE_PER_E_ANGSTROM:.2f} D")
print(f"Dipole / (e times bond length): {dipole_fraction:.2f}")
print("LIMITS OF POINT CHARGES, HF")
print(f"Coulomb-law error at 40 angstrom: {100 * tail_errors[0]:.2f} percent")
print(f"Coulomb-law error at 80 angstrom: {100 * tail_errors[1]:.2f} percent")
print(f"Frozen-ion interaction at crossing: {frozen_energy:.2f} eV")
print(f"Frozen-ion minus point-charge energy: {point_error:.2f} eV")
print(f"Linear estimate of crossing shift: {frozen_shift:.2f} angstrom")
print(f"Orbital relaxation at crossing: {relaxation:.2f} eV")
print("all tests passed")
```

Output:

```
HAND ESTIMATE
Li ionisation energy, rough input: 5.4 eV
CH3 electron affinity, rough input: 0.08 eV
Coulomb constant k: 14.400 eV angstrom
Ion-pair offset I-A: 5.32 eV
Crossing distance: 2.71 angstrom
Crossing shift for A + 0.1 eV: 0.052 angstrom
COMPUTED INPUTS AND BOND
Li ionisation energy, CCSD: 5.373 eV
CH3 electron affinity, CCSD(T): -0.126 eV
Crossing from computed inputs: 2.62 angstrom
CH3 radical C-H length, MP2: 1.089 angstrom
CH3 anion C-H length, MP2: 1.114 angstrom
CH3 anion H-C-axis angle, MP2: 109.6 degrees
CH3Li C-H length, MP2: 1.110 angstrom
CH3Li H-C-Li angle, MP2: 112.7 degrees
Li-C bond length, MP2: 2.00 angstrom
Crossing minus bond length: 0.71 angstrom
Crossing / bond length: 1.35
ENERGIES RELATIVE TO NEUTRAL Li + CH3
Point-charge attraction at bond: -7.20 eV
Ionic model at bond: -1.88 eV
CCSD(T) at bond: -1.90 eV
CCSD(T) at crossing: -1.12 eV
MIXING AND CHARGE SEPARATION
Effective coupling V: 1.12 eV
Smallest two-state gap: 2.24 eV
Distance of smallest gap: 2.71 angstrom
Two-state ionic weight at bond: 0.82
Dipole at bond, HF: 6.04 D
Dipole / (e times bond length): 0.63
LIMITS OF POINT CHARGES, HF
Coulomb-law error at 40 angstrom: 0.78 percent
Coulomb-law error at 80 angstrom: 0.37 percent
Frozen-ion interaction at crossing: -5.85 eV
Frozen-ion minus point-charge energy: -0.53 eV
Linear estimate of crossing shift: 0.27 angstrom
Orbital relaxation at crossing: -0.80 eV
all tests passed
```
